# Surface and Interface Stress in Wafer-Curvature Data for a 10 nm Film

## Problem

A copper film of thickness $h=10$ nm is deposited on one face of a wafer. The curvature of the wafer is measured before and after deposition, and the change is converted into a film stress as if the film's interior were the only source of force. In fact the surface and interface stresses contribute a further net force per width of 2 N/m, which has not been corrected for.

(a) Estimate the resulting error in the reported stress.

(b) Find how the error depends on thickness, and how it can be separated from the true film stress.

(c) Decide whether other effects in the same measurement are small beside it.

For the numbers, take an interior film stress $\sigma=300$ MPa and a wafer of thickness $H=200$ µm and diameter 100 mm. The biaxial moduli are $M=180$ GPa for the wafer and $M_f=200$ GPa for the film, both rough typical values.

## Solution

### What the 2 N/m consists of

Tension is counted positive, and all stresses are taken as equal in the two in-plane directions. Surface stress $f$ is defined through the work of stretching a surface. A small equal strain $de$ in both directions enlarges an area by the fraction $2\,de$, so the excess energy $\Gamma$ per unit of original area changes by

$$d\Gamma=2f\,de .$$

The unit J/m² is the same as N/m, so $f$ is a force per width. An interface has a stress of the same kind, defined here for equal stretching of the materials on both sides. This is the relevant case when the film does not slip.

Deposition creates a film surface and an interface, but it also removes the bare wafer surface that was present in the reference scan. The net change is therefore

$$\Delta f=f_{\rm top}+f_{\rm int}-f_{\rm bare}.$$

The values assumed here are 1.5, 1.0 and 0.5 N/m, so that $\Delta f=1.5+1.0-0.5=2.0$ N/m. The "sum" in the problem is this signed sum. An interface stress may be negative, and $\Delta f$ could then be smaller or change sign.

### From force to curvature

Let $z$ be the height above the wafer's middle plane, with the film at $z=+H/2$. Curvature $\kappa$ is positive when the wafer is concave towards the film. The film side is then the shorter one, and the in-plane strain is

$$e(z)=e_0-\kappa z .$$

For equal strain in two directions the stress in each is $Me$, where $M=E/(1-\nu)$, $E$ is Young's modulus and $\nu$ is Poisson's ratio. The energy density is $\tfrac12(Me\cdot e+Me\cdot e)=Me^2$. Integration through the wafer gives the energy per area

$$\int_{-H/2}^{H/2}M(e_0-\kappa z)^2dz=MHe_0^2+\frac{MH^3\kappa^2}{12},$$

because the term linear in $z$ integrates to zero.

Suppose that a tensile force per width $F$ acts at the front face. For $h\ll H$ it is nearly unaffected by the tiny wafer strain, so its energy is $2F$ times the strain at $z=H/2$. The total is

$$U=MHe_0^2+\frac{MH^3\kappa^2}{12}+2Fe_0-F\kappa H .$$

At equilibrium both derivatives vanish:

$$2MHe_0+2F=0,\qquad \frac{MH^3\kappa}{6}-FH=0 .$$

Hence

$$e_0=-\frac{F}{MH},\qquad \kappa=\frac{6F}{MH^2}.$$

The second result is the Stoney relation. It contains neither the film's modulus nor its thickness: to leading order in $h/H$, curvature measures a force per width.

### The error

Before deposition the front face carries $f_{\rm bare}$. Afterwards it carries $\sigma h+f_{\rm top}+f_{\rm int}$. The back face contributes the same curvature to both scans and drops out of the difference, provided it has not changed. The curvature change $\Delta\kappa$ therefore corresponds to

$$F=\frac{MH^2\Delta\kappa}{6}=\sigma h+\Delta f .$$

Dividing by the film thickness gives the apparent stress

$$\sigma_{\rm app}=\frac{F}{h}=\sigma+\frac{\Delta f}{h}.$$

The error, relative to the interior stress $\sigma$, is

$$\sigma_{\rm app}-\sigma=\frac{\Delta f}{h}
=\frac{2\ \text{N/m}}{10^{-8}\ \text{m}}
=2\times10^8\ \text{Pa}=200\ \text{MPa}.$$

This answers part (a). The wafer's modulus and thickness have cancelled: they set how large the curvature signal is, but not how the force is divided between interior and surfaces.

### The numbers of the measurement

The film interior supplies $\sigma h=(300\ \text{MPa})(10\ \text{nm})=3$ N/m, so $F=3+2=5$ N/m. The conversion factor for this wafer is

$$\frac{MH^2}{6}=\frac{(1.8\times10^{11}\ \text{Pa})(2\times10^{-4}\ \text{m})^2}{6}=1200\ \text{N}.$$

The curvature change is $5/1200=0.00417$ m⁻¹, a radius of 240 m. Of this, $2/1200=0.00167$ m⁻¹ comes from the surfaces. Across the diameter $d=100$ mm the bow is $\Delta\kappa\,d^2/8=5.2$ µm. The report would read 500 MPa for a film whose interior carries 300 MPa, an error of 67% of the true value.

The extra 200 MPa is an error of interpretation and not an additional stress inside the film. The strain that the wafer passes on to the film is

$$e(H/2)=e_0-\frac{\kappa H}{2}=-\frac{F}{MH}-\frac{3F}{MH}=-\frac{4F}{MH}.$$

It changes the interior stress by $-4M_fF/(MH)=-0.11$ MPa. The thick wafer holds the film almost rigidly, so the surface forces bend the wafer without noticeably relaxing the film.

This small loss also shows the accuracy of the thin-film approximation. A numerical solution of the force and moment balance, with the film's stiffness included and each surface stress placed at its own height, gives 499.9 MPa instead of 500 MPa.

### Dependence on thickness

The following cases keep $\sigma=300$ MPa and $\Delta f=2$ N/m fixed.

| $h$ (nm) | $F$ (N/m) | $\sigma_{\rm app}$ (MPa) | Error (MPa) | Error / $\sigma$ |
|---:|---:|---:|---:|---:|
| 5 | 3.5 | 700 | 400 | 133% |
| 10 | 5 | 500 | 200 | 67% |
| 20 | 8 | 400 | 100 | 33% |
| 40 | 14 | 350 | 50 | 17% |
| 67 | 22 | 330 | 30 | 10% |

The last row follows from requiring the error to be a fraction $p$ of the true stress:

$$\frac{\Delta f}{h}=p\sigma\quad\Rightarrow\quad h=\frac{\Delta f}{p\sigma}=\frac{2\ \text{N/m}}{0.1\times300\ \text{MPa}}=67\ \text{nm}.$$

For thick films the error vanishes as $1/h$. For very thin films the formula grows without limit, but its assumptions fail first: a film a few atoms thick has no clear interior, and separate islands do not form a film of uniform stress.

The sign of $\sigma$ matters too. If the 10 nm film had an interior stress of $-200$ MPa, the two contributions would cancel and the wafer would show no curvature change. A flat wafer is thus no proof of a stress-free film.

### Separating the two contributions

Since $F=\sigma h+\Delta f$, a plot of $F$ against $h$ is a straight line with slope $\sigma$ and intercept $\Delta f$. Two rows of the table suffice to show this:

$$\sigma=\frac{(8-5)\ \text{N/m}}{(20-10)\ \text{nm}}=300\ \text{MPa},\qquad
\Delta f=5-3=2\ \text{N/m}.$$

The method requires that $\sigma$ and $\Delta f$ be the same at every thickness. Suppose instead that the true mean stress is $\sigma_0+c/h$. This happens, for example, if a first layer of fixed thickness $t$ carries an additional stress $s$: its additional force is $st$, so $c=st$. Then

$$F=\left(\sigma_0+\frac ch\right)h+\Delta f=\sigma_0h+(c+\Delta f).$$

The line is still straight. With $c=1$ N/m its intercept is 3 N/m, and the plot alone cannot tell which part belongs to the surfaces. Correcting with the whole intercept would then remove a real part of the mean film stress. A smooth drift of stress with thickness is equally misleading. If the mean stress were $300\,(h/10\ \text{nm})^{-1/4}$ MPa with $\Delta f=2$ N/m, the 10 and 20 nm points would give a slope of 205 MPa and an intercept of 2.95 N/m, and the four points from 5 to 40 nm would still lie within 0.23 N/m of a straight line. A nearly straight plot is therefore no proof that $\sigma$ is constant.

A different case is a stress change in a film already deposited, for instance before and after an anneal. If the thickness and the surface stresses stay the same, both scans contain the same $\Delta f$, and

$$F_2-F_1=(\sigma_2h+\Delta f)-(\sigma_1h+\Delta f)=(\sigma_2-\sigma_1)h .$$

The stress change is then free of this error, although each absolute value still contains it.

### Other effects of comparable size

**Surface condition.** If adsorption changes the surface stress by an assumed 0.5 N/m, the reading shifts by $0.5/10^{-8}$ Pa, or 50 MPa. The correction therefore has to refer to the surface as it is during the scan.

**Thickness.** If the film is 9 nm thick but is taken as 10 nm, the force is $2.7+2=4.7$ N/m. The reported stress is 470 MPa, which is 30 MPa below the 500 MPa reading of the 10 nm film.

**Temperature.** Let the film expand more than the wafer by roughly $14\times10^{-6}$ per kelvin. Let $\sigma$ refer to the temperature of the first scan. If the second scan, the one made with the film present, is 5 K warmer, the held film gains a compressive stress

$$-(200\ \text{GPa})(14\times10^{-6}\ \text{K}^{-1})(5\ \text{K})=-14\ \text{MPa}.$$

Unlike the surface term, this is a real change of interior stress. Its size depends on the grain orientation, because the biaxial modulus of copper runs from about 115 GPa for (100) grains to about 260 GPa for (111) grains. The shift then lies between about −8 and −18 MPa.

**Surface elasticity.** The surface stress itself varies with strain. With an assumed surface modulus of 10 N/m and a film strain $\sigma/M_f=0.0015$, the change is 0.015 N/m, equivalent to 1.5 MPa.

**Curvature resolution.** An assumed resolution of $10^{-4}$ m⁻¹ corresponds to $1200\times10^{-4}=0.12$ N/m, or 12 MPa in this film. On a wafer 775 µm thick with the same modulus, the factor $H^2$ raises this to 180 MPa. The surface contribution would then be barely resolved, which is the reason for choosing a thin wafer here.

### Gravity sag

A thin wafer also sags under its own weight. Let it rest on its edge at radius $a=50$ mm, with downward deflection $w(r)$ and slope $\varphi=dw/dr$. Its weight per area is $q=\rho gH$, with density $\rho=2300$ kg/m³ (rough) and gravitational acceleration $g$. The bending moments per width are

$$m_r=D\left(\varphi'+\nu\frac{\varphi}{r}\right),\qquad m_\theta=D\left(\frac{\varphi}{r}+\nu\varphi'\right),$$

where $D=EH^3/[12(1-\nu^2)]=MH^3/[12(1+\nu)]$ and $\nu=0.28$. The weight inside radius $r$ is $\pi r^2q$. Shared over the circumference $2\pi r$, it gives a shear force per width $qr/2$. Moment balance, $(rm_r)'-m_\theta=r(qr/2)$, becomes

$$D\frac{d}{dr}\left[\frac1r\frac{d(r\varphi)}{dr}\right]=\frac{qr}{2}.$$

Two integrations, with zero slope at the centre, give

$$\varphi=\frac{qr^3}{16D}+\frac{Cr}{2}.$$

The free edge has $m_r=0$, which fixes $C=-qa^2(3+\nu)/[8D(1+\nu)]$. The sag at the centre is

$$w_0=-\int_0^a\varphi\,dr=-\frac{qa^4}{64D}-\frac{Ca^2}{4}
=\frac{(5+\nu)qa^4}{64(1+\nu)D}=19\ \text{µm}.$$

This exceeds the 5.2 µm bow caused by the film. It cancels almost completely between the scans if the support is identical. If 1% of it remains and the curvature is taken from the bow over the full diameter, the false curvature is $8(0.01w_0)/d^2=1.55\times10^{-4}$ m⁻¹, equivalent to 19 MPa.

### Stretching of the bent wafer

A flat disc cannot become a spherical cap without some in-plane stretching, which the Stoney relation neglects. For $w=\kappa r^2/2$ and radial displacement $u$, the middle-plane strains are $e_r=u'+\kappa^2r^2/2$ and $e_\theta=u/r$. They satisfy $e_r-(re_\theta)'=\kappa^2r^2/2$. The stresses

$$\sigma_r=A(a^2-r^2),\qquad \sigma_\theta=A(a^2-3r^2)$$

satisfy the force balance $(r\sigma_r)'=\sigma_\theta$ and leave the edge free. Inserting $Ee_r=\sigma_r-\nu\sigma_\theta$ and $Ee_\theta=\sigma_\theta-\nu\sigma_r$ into the strain condition gives $8Ar^2/E=\kappa^2r^2/2$, so $A=E\kappa^2/16$.

Averaged over the disc, $\sigma_r^2$, $\sigma_\theta^2$ and $\sigma_r\sigma_\theta$ are $A^2a^4$ times $1/3$, $1$ and $0$. The mean stretching energy per area is therefore

$$\frac{H}{2E}\cdot\frac43A^2a^4=\frac{EHa^4\kappa^4}{384}.$$

Its derivative, $EHa^4\kappa^3/96$, adds to the left side of $MH^3\kappa/6=FH$. To estimate the effect, treat the sag as a spherical curvature $\kappa_g=8w_0/d^2$ in the same sense as the film's bow. Subtracting the balance of the bare wafer from that of the coated one gives

$$F=\frac{MH^2\Delta\kappa}{6}+\frac{Ea^4}{96}\left[(\kappa_g+\Delta\kappa)^3-\kappa_g^3\right].$$

With the curvatures found above, the last term amounts to 3.3 MPa in the film. The wafer does not stay spherical, so this is an estimate of size only, and the shift depends on how the curvature is extracted from the scan. Solving the nonlinear plate equations for the edge-supported wafer with the film on top, the Stoney relation understates the stress by about 5 MPa when the curvature is taken from the bow and by about 8 MPa when it is taken at the centre, while the radial curvature at the rim overstates it by about 1 MPa. With the film facing down, the understatement from the bow is about 3 MPa.

### Relation to real copper films

Ten nanometres is in the range of thin seed layers for copper interconnects, and surface stresses of metals are roughly of order 1 N/m. The assumed 2 N/m is thus a plausible size, not a measured value for a particular film. The 200 µm wafer is much thinner than a standard production wafer of 300 mm diameter, which is 775 µm thick.

Real films can depart from the model at their surfaces. Copper oxidizes in air, which alters both the surface stress and the metal thickness. The clean surface is replaced by a copper–oxide interface and an oxide surface, so the whole assumed $f_{\rm top}=1.5$ N/m, worth 150 MPa, no longer applies as given. An oxide of 2 nm Cu₂O consumes about 1.2 nm of copper, which removes about 36 MPa from the reading at $\sigma=300$ MPa. The oxide also carries a force of its own, equal to its stress times its thickness. For example, 2 nm of oxide under an assumed tension of 300 MPa would add 0.6 N/m, or 60 MPa in the reading of a 10 nm film; an oxide stress of 1 GPa, of either sign, would match the full 2 N/m in size. A very thin copper film may also be rough or discontinuous, and then a single $\sigma$ and $h$ no longer describe it. If a barrier layer is deposited between the two scans, its own force per width must be subtracted as well. Finally, the result applies to a continuous film on a wafer, not directly to a copper line enclosed in a trench.

For part (c), then, none of the separate shifts estimated for the thin wafer reaches 200 MPa, but several are tens of MPa. With the sizes assumed here and a clean copper surface, the surface correction is the largest of the effects estimated; for an oxidized film or a thick wafer this ranking is not established, and quoting the corrected stress to a few MPa would require control of every other effect larger than that.

Numerical values quoted here were computed with a short program.
